# The least action for climbing to a saddle, part 2

An atom in a crystal is carried by thermal noise from a minimum $A$ of its potential energy $V$ up to a saddle $S$. We ask what the climb costs in probability and which path it takes. The position $x$, in general a vector, obeys

$$\gamma\dot x=-\nabla V(x)+\sqrt{2\gamma k_BT}\;\eta(t),$$

where $\gamma$ is the friction, $T$ the temperature and $\eta$ white noise with independent components of unit strength. At low temperature a path of duration $t_f$ has weight $\exp(-\mathcal S/k_BT)$, with

$$\mathcal S[x]=\frac{\gamma}{4}\int_0^{t_f}\left|\dot x+\frac{\nabla V}{\gamma}\right|^2dt. \tag{1}$$

Completing the square gives

$$\mathcal S[x]=V(x(t_f))-V(x(0))+R[x],\qquad
R[x]=\frac{\gamma}{4}\int_0^{t_f}\left|\dot x-\frac{\nabla V}{\gamma}\right|^2dt. \tag{2}$$

A climb from $A$ to $S$ in finite time therefore costs more than the barrier $\Delta V=V(S)-V(A)$, by the excess $R$. In the model below, the cost approaches $\Delta V$ at long durations, along the time-reversed steepest-descent orbit from $S$ to $A$.

The model has coordinates $(x,y)$ and

$$V(x,y)=V_bs^2+\tfrac12k\,q^2,\qquad q=y-c\,s(x),\qquad s(x)=1-x^2/a^2,$$

with $V_b=1.5$ eV, $a=0.15$ nm, $k=800$ eV/nm² and, in the curved valley, $c=0.05$ nm. Here $A=(-a,0)$, $S=(0,c)$ and $\Delta V=V_b$. The saddle curvatures are $-266.7$ and $800$ eV/nm². The mass is $m=58.7$ u and the damping rate is $\gamma/m=20$ ps⁻¹, so $\gamma=12.17$ eV ps/nm².

In part (d) the action in the curved valley was minimized over piecewise-linear paths. At 0.4 ps, halving the number of segments from 400 to 200 raised it by $2\times10^{-5}$ eV.

Part (e) now asks what haste costs. Straighten the valley by setting $c=0$. Find the cheapest climb in a given time $t_f$, and the law by which its excess over the barrier vanishes at long times.

**Solution.** For $c=0$ the potential is a sum of an $x$ part and a $y$ part, and so is the action. The $y$ part is zero for $y=0$ and cannot be negative, so the problem is one-dimensional. Put $g(x)=V'(x)/\gamma$, which is positive between $A$ and $S$. Expanding the square in the action gives

$$\mathcal S=\frac{\gamma}{4}\int_0^{t_f}(\dot x^2+g^2)\,dt+\frac{\Delta V}{2}.$$

Choose a number $\varepsilon>0$ and define $w=\sqrt{g^2+\varepsilon^2}$. Because $(|\dot x|-w)^2\ge0$, we have $\dot x^2+g^2\ge2|\dot x|w-\varepsilon^2$. Therefore

$$\mathcal S\ge\frac{\gamma}{2}\int_{-a}^{0}w\,dx-\frac{\gamma\varepsilon^2t_f}{4}+\frac{\Delta V}{2}. \tag{5}$$

Any detour or backward motion would only increase $\int w|\dot x|dt$ beyond the integral shown. Equality holds for steady forward motion with $\dot x=w$, which fits the available time if

$$t_f=\int_{-a}^{0}\frac{dx}{\sqrt{g^2+\varepsilon^2}} .$$

This fixes $\varepsilon$, and (5) proves that the motion is the minimum. The path moves faster than the reversed descent, and $\varepsilon$ is the speed with which it leaves $A$ and arrives at $S$.

To see how the cost changes with time, differentiate the right-hand side of (5). Its derivative with respect to $\varepsilon$ is $\frac{\gamma\varepsilon}{2}\left(\int dx/w-t_f\right)$, which vanishes by the condition just found. What remains is the explicit dependence on $t_f$:

$$\frac{dR}{dt_f}=\frac{d\mathcal S}{dt_f}=-\frac{\gamma\varepsilon^2}{4}. \tag{6}$$

For long times $\varepsilon$ is small, and most of the time is spent near the two ends. At a small distance $z$ from an end whose curvature has magnitude $k_i$, $g\approx r_iz$ with $r_i=k_i/\gamma$. Up to a fixed small distance $\ell$, the time spent there is

$$\int_0^\ell\frac{dz}{\sqrt{r_i^2z^2+\varepsilon^2}}=\frac1{r_i}\operatorname{arsinh}\frac{r_i\ell}{\varepsilon}\approx\frac1{r_i}\ln\frac{2r_i\ell}{\varepsilon}.$$

Adding both ends gives $t_f\approx\tau\ln(1/\varepsilon)+\text{constant}$, where

$$\tau=\frac{\gamma}{k_A}+\frac{\gamma}{k_S}.$$

So $\varepsilon^2$ decays as $e^{-2t_f/\tau}$. Integrating (6) from $t_f$ to infinity, where $R=0$, yields

$$R\approx\frac{\gamma\varepsilon^2\tau}{8}\propto e^{-2t_f/\tau}. \tag{7}$$

In the straight valley $k_A=8V_b/a^2=533.3$ eV/nm² and $k_S=4V_b/a^2=266.7$ eV/nm². Hence

$$\tau=12.17\left(\frac1{533.3}+\frac1{266.7}\right)\text{ps}=0.0684\text{ ps},\qquad \frac2\tau=29.22\text{ ps}^{-1}.$$

The integrals for two small values of $\varepsilon$ give a decay rate of 29.20 ps⁻¹. At the short duration of 0.1156 ps, where (7) is not assumed, the excess from the integrals is 0.1150 eV. A direct search over paths gives the same value.

In the curved valley the well has curvatures 309.3 and 1379.6 eV/nm². If the softer one takes the place of $k_A$, the expected decay rate is $2/[12.17(1/309.3+1/266.7)]=23.5$ ps⁻¹. The excesses at 0.2 and 0.4 ps, 0.02840 and 0.00029 eV, give $\ln(0.02840/0.00029)/0.2\approx22.9$ ps⁻¹. The mesh error falls as the square of the segment duration, so the error left at 400 segments is about a third of the shift found in part (d), or $6\times10^{-6}$ eV. Removing it raises the rate by about 0.1 ps⁻¹, to 23.0 ps⁻¹. The rest of the gap comes from the finite durations: for the mesh-free minimizer the average decay rate of $R$ is 22.7 ps⁻¹ between 0.2 and 0.3 ps, 23.3 ps⁻¹ between 0.3 and 0.4 ps, and 23.5 ps⁻¹ between 0.5 and 0.6 ps. The result is consistent with the replacement, which has not been derived here for two dimensions.

### (f) What does a wrong path cost?

**Question.** A saddle search can begin with a straight line between known configurations. For a fixed curve, find the best timing and the resulting cost. Apply the result to the straight line from $A$ to $S$.

**Solution.** Let $v=|\dot x|$, let $\hat t$ be the unit tangent of the curve, and let $G=|\nabla V|$. The integrand of the action is

$$\frac{\gamma}{4}\left(v^2+\frac{G^2}{\gamma^2}\right)+\frac12\dot x\cdot\nabla V
=\frac{\gamma}{4}\left(v-\frac G\gamma\right)^2+\frac12vG+\frac12\dot x\cdot\nabla V .$$

The first term on the right is least, namely zero, for $v=G/\gamma$. With $v\,dt=d\ell$, the element of length, the infimum over timings is

$$C=\frac12\int\left(G+\hat t\cdot\nabla V\right)d\ell. \tag{8}$$

Let $\theta$ be the angle between the tangent and the gradient. Subtracting $\Delta V=\int\hat t\cdot\nabla V\,d\ell$ gives

$$C-\Delta V=\frac12\int G\,(1-\cos\theta)\,d\ell. \tag{9}$$

The excess vanishes if the curve is parallel to the gradient all the way up. Where $\theta$ is small, the excess per length is $G\theta^2/4$. This is the cost of the noise that holds the system against the sideways force $G\sin\theta$: by (1) it is $(\gamma/4)(G\sin\theta/\gamma)^2dt$ with $dt=\gamma\,d\ell/G$.

On the straight line, put $x=-a(1-p)$ and $y=cp$ with $0\le p\le1$. Then $s=2p-p^2$ and $q=y-cs=-cp(1-p)$. Since $\frac12kc^2=1$ eV, the energy in eV is

$$V=1.5\,(2p-p^2)^2+p^2(1-p)^2,\qquad \frac{dV}{dp}=2p(1-p)(7-5p).$$

The derivative is positive between the ends. The energy profile rises smoothly to the correct barrier of 1.5 eV and gives no sign that the path is wrong. Yet (8) gives $C=1.855$ eV, an excess of 0.355 eV. An explicitly timed motion along the line gives the same action.

At 1300 K, where $k_BT=0.1120$ eV, this excess multiplies the exponential weight of the line by $e^{-0.355/0.1120}\approx0.04$ relative to the best path. This is the leading low-temperature weight of a thin tube. The line lies at most 0.017 nm from the orbit, only about 1.5 times the thermal width $\sqrt{k_BT/k}=0.012$ nm, so at this temperature the factor is not the probability of a distinct route. The excess does not lower the real hopping rate, because the system is free to use the better path. It shows that a barrier read from the profile and the quality of the curve are separate matters. The sideways force reveals the second.

A moderate error in the timing costs less here. If every speed is multiplied by $f$, the same integrand gives a cost $\frac14(f+1/f)\int G\,d\ell+\frac12\Delta V$. From (8), $\int G\,d\ell=2(1.8549-0.75)=2.210$ eV. For $f=0.8$ or $f=1.25$ the cost is $0.5125\times2.210+0.75=1.882$ eV, which agrees with the timed motions.

### (g) Which errors of a learned potential matter?

**Question.** A path is found on a learned potential $U=V+\lambda W$, where $\lambda$ is small. Compare the effect of a wrong valley shape with that of a wrong barrier height.

**Solution.** Suppose first that $U$ has the same minimum and saddle positions as $V$. Its reversed descent orbit is tangent to $\nabla U$. Let $W_\perp$ be the component of $\nabla W$ perpendicular to the curve. Where $\lambda|\nabla W|$ is small compared with $G$, the angle between tangent and true gradient is $\theta\approx\lambda|W_\perp|/G$. With $1-\cos\theta\approx\theta^2/2$, equation (9) becomes

$$C-\Delta V\approx\frac{\lambda^2}{4}\int\frac{|W_\perp|^2}{G}\,d\ell. \tag{10}$$

Near a shared critical point both $W_\perp$ and $G$ vanish in proportion to the distance, so the integrand stays finite. The path error thus enters the cost at second order.

An error in the transverse stiffness $k$ is of this kind, since it leaves the critical points and the barrier unchanged. With the true potential held fixed, learned stiffnesses too large by 5% and 10% give excesses of $1.2\times10^{-4}$ and $4.5\times10^{-4}$ eV. Their ratio is 3.66. The leading law (10) predicts 4, so terms beyond second order are visible at these errors, but the excess itself is negligible beside $k_BT$.

An error $\delta$ in the barrier height enters the exponent directly. If the learned barrier is too low by 0.05 eV, the predicted Boltzmann factor at 1300 K is too large by

$$e^{0.05/0.1120}=1.56 .$$

Suppose next that the learned saddle is displaced by a small vector $D$. At the true saddle $\nabla V=0$, so a Taylor expansion of the true energy at the displaced point gives

$$V(S+D)=V(S)+\tfrac12D\cdot H_SD+\dots$$

where $H_S$ is the matrix of second derivatives there. From $\nabla U(S+D)=0$ one finds $H_SD\approx-\lambda\nabla W(S)$, so $D$ is of order $\lambda$ if no curvature of the saddle is close to zero. The energy error is then of order $\lambda^2$. The same argument holds at the minimum.

This gives a rule with stated conditions. If the learned surface has the right connections between critical points, its force errors are small, and no curvature is nearly zero, recomputing the two end energies with the reference method removes the first-order barrier error. The error of the reference method itself remains. The rule concerns the barrier only. Errors in the curvatures can still enter the prefactor of the rate at first order, as the prefactor in part (h) shows.

### (h) Does the action set the hopping time?

**Question.** For the straight valley, find the mean time from $A$ to the top at temperature $T$, and compare its temperature dependence with the barrier.

**Solution.** Let $M(x)$ be the mean time to reach $x=0$ from a start at $x<0$. After a short step, $M(x)=\Delta t+\langle M(x+\Delta x)\rangle$. Expanding with $\langle\Delta x\rangle=-V'\Delta t/\gamma$ and $\langle\Delta x^2\rangle=2k_BT\Delta t/\gamma$ gives

$$\frac{k_BT}{\gamma}M''-\frac{V'}{\gamma}M'=-1 .$$

Put $\beta=1/k_BT$ and multiply by $\beta\gamma e^{-\beta V}$. The left-hand side becomes $(e^{-\beta V}M')'$. Integrate from $-\infty$, where the confining potential makes $e^{-\beta V}M'$ vanish, and then integrate again with $M(0)=0$:

$$M(-a)=\beta\gamma\int_{-a}^0dx\,e^{\beta V(x)}\int_{-\infty}^xdx'\,e^{-\beta V(x')}. \tag{11}$$

At low temperature the outer integral comes from the region near the top and the inner one from the well. Their Gaussian approximations are $\frac12e^{\beta V_b}\sqrt{2\pi/(\beta k_S)}$ and $\sqrt{2\pi/(\beta k_A)}$. The factor $\frac12$ appears because the path stops at the top. The powers of $\beta$ cancel:

$$M\approx\frac{\pi\gamma}{\sqrt{k_Ak_S}}\,e^{V_b/k_BT}.$$

The exponent is the least action divided by $k_BT$. At 1300 K, $V_b/k_BT=13.39$ and the prefactor is $\pi\times12.17/\sqrt{533.3\times266.7}=0.101$ ps, so $M\approx66$ ns. The full integral (11) gives 68 ns, about 3% more than the approximation.

The activation energy $d\ln M/d\beta$ from (11) is 1.496 eV at 1300 K and 1.4997 eV at 400 K. It approaches the barrier as the temperature falls, and even at 1300 K the difference is only 0.004 eV.

### (i) What survives when the atom has inertia?

**Question.** Add the term $m\ddot x$ to the equation of motion. Find the new bound, and then judge the model as a picture of a hop in hot nickel oxide.

**Solution.** The noise force is now $m\ddot x+\gamma\dot x+\nabla V=\sqrt{2\gamma k_BT}\,\eta$. White noise has the weight $\exp(-\frac12\int|\eta|^2dt)$, so the action is

$$\mathcal S_m=\frac1{4\gamma}\int|F+\gamma\dot x|^2dt,\qquad F=m\ddot x+\nabla V .$$

The same square can be completed, since $|F+\gamma\dot x|^2=|F-\gamma\dot x|^2+4\gamma\dot x\cdot F$. Here $\dot x\cdot F$ is the time derivative of the total energy $E=\frac12m|\dot x|^2+V$. Thus

$$\mathcal S_m=E(t_f)-E(0)+\frac1{4\gamma}\int|m\ddot x-\gamma\dot x+\nabla V|^2dt .$$

A start at rest in $A$ and an arrival at $S$ with any speed give $\mathcal S_m\ge\Delta V$. The last integral vanishes for $m\ddot x=-\nabla V+\gamma\dot x$, which is the damped descent run backwards. In the curved valley that path costs 1.5000 eV.

The path and its time scales do change. In the curved valley the softer well frequency is $\sqrt{309.3\text{ eV/nm}^2/m}=22.5$ ps⁻¹, which exceeds half the damping rate, 10 ps⁻¹. The descent therefore overshoots $A$ and rings about it. Its reverse, the cheapest climb, begins with growing oscillations and does not follow the steepest-descent orbit. A small displacement from the saddle grows as $e^{\Lambda t}$ with $m\Lambda^2+\gamma\Lambda-k_S=0$. The positive root is 13.2 ps⁻¹, whereas the overdamped value $k_S/\gamma$ is 21.9 ps⁻¹, larger by a factor of 1.66. At the chosen friction the overdamped equation is therefore a rough guide to the speed of the motion, though the barrier in the exponent is unaffected.

Tunnelling can be sized by treating the top as a parabola with $\omega=\sqrt{k_S/m}$. At an energy $E_d$ below the top, the tunnelling exponent is

$$\frac2\hbar\int\sqrt{2m\left(E_d-\tfrac12m\omega^2z^2\right)}\,dz=\frac{2\pi E_d}{\hbar\omega}.$$

It equals the thermal exponent $E_d/k_BT$ at $T_c=\hbar\omega/(2\pi k_B)=25$ K. This estimate leaves out friction, which lowers the crossover temperature further. At 1300 K tunnelling is unimportant in this model.

The barrier, hop length, mass and temperature are rough values for a nickel ion that jumps into a neighbouring vacancy in hot NiO. The bow, the stiffness and the friction are round choices, and the 68 ns is a property of the model, not a measured hopping time. In a real oxide the surrounding ions vibrate on time scales similar to that of the jump, so friction without memory is the assumption most clearly broken. Its effect is not sized here. The factor of 1.66 from inertia indicates how sensitive the motion at the saddle is to the dynamical description. A barrier shift of 0.05 eV, from the electronic-structure method or from thermal expansion, would change the Boltzmann factor by a factor of 1.56. The growth rate of an oxide film also depends on the number of vacancies, so its activation energy need not equal the hop barrier. The computed values are collected in the numerical output.

## Computed values

```
Barrier: 1.500 eV = 2.4033e-19 J
Hop length: 0.300 nm; valley bow: 0.050 nm
Transverse stiffness: 800.0 eV/nm^2
Mass: 58.7 u; damping rate: 20.0 1/ps
Friction: 12.1677 eV ps/nm^2 = 1.9495e-12 kg/s
Temperature: 1300 K; kT: 0.11203 eV
Barrier/kT: 13.390
Well curvatures: 309.26, 1379.63 eV/nm^2
Saddle curvatures: -266.67, 800.00 eV/nm^2
Harmonic test: spring 300 eV/nm^2, target 0.030 nm, time 0.030 ps
Harmonic cost from noise: 0.174820 eV
Harmonic cost from least action: 0.174823 eV
Arbitrary path action: 9.083868 eV
Same path reversed: 7.134198 eV
Energy gained on that path: 1.949670 eV
Descent action: 1.095e-14 eV
Reversed descent action: 1.500000 eV
Climb in 0.1 ps: action 1.760053 eV, largest distance from orbit 1.820e-03 nm
Climb in 0.2 ps: action 1.528396 eV, largest distance from orbit 2.077e-04 nm
Climb in 0.4 ps: action 1.500290 eV, largest distance from orbit 2.925e-05 nm
Path mesh shift, 200 minus 400 segments: 1.861e-05 eV
Well-to-well action in 0.8 ps: 1.500617 eV
Straightened valley: tau 0.068443 ps
Finite-time test duration: 0.115627 ps
Excess from quadrature: 0.114951 eV
Excess from path search: 0.114951 eV
Long-time excess decay: 29.2033 1/ps; 2/tau: 29.2214 1/ps
Straight-line climb, geometric cost: 1.854868 eV
Straight-line climb, timed action: 1.854867 eV
Line action at speed factors 0.8, 1.25: 1.882489, 1.882488 eV
Learned-valley excess, 5% stiffness error: 1.2221e-04 eV
Learned-valley excess, 10% stiffness error: 4.4725e-04 eV
Ratio of these excesses: 3.660
Rate factor for 0.05 eV barrier error: 1.563
Straightened-valley mean time to top: 68.275 ns
Activation energy at 1300 K: 1.496228 eV
Activation energy at 400 K: 1.499688 eV
Inertial reversed-path action: 1.499999 eV
Saddle growth rate, overdamped: 21.916 1/ps
Saddle growth rate, with inertia: 13.202 1/ps
Tunnelling crossover temperature: 25.45 K
```
